**Electron mass and band gap in a two-band model with ZnO-like inputs**

The program tests $m_0/m=1+E_P/E_g$, where $m$ is the conduction-band mass, $m_0$ the free-electron mass, $E_g$ the gap and $E_P=2P^2/m_0$, with $P$ the interband momentum matrix element. It asserts that this formula, the finite-wavevector dispersion and the condition for an unchanged mass agree with matrix diagonalization. A one-dimensional plane-wave crystal tests the sum over all bands and shows that $E_P$ changes by about 3 % between gaps of 3.4 and 0.8 eV. In that crystal a fixed orbital shift restores the heavier mass, while a scissors shift leaves the light mass unchanged. With $E_P$ fixed at 10.2 eV, the output shows the mass falling from the input value of $0.25\,m_0$ to $0.073\,m_0$. For a film with $10^{19}$ electrons per cm³ at 300 K and a fixed scattering time of 5 fs, the mobility rises from 34 to 85 cm²/Vs. The program also sizes remote bands, p–d mixing, crystal-field anisotropy, a thermal gap shift and polaron dressing, using rough or illustrative parameters.

## Numerical check

```python
"""
Result under test: for an s-like conduction edge coupled to p-like valence
states, m0/m = 1 + EP/gap. At fixed EP a smaller gap gives a lighter mass.
EP = 2 P^2/m0, with P the interband momentum matrix element.
Energies are in eV, lengths in nm, wavevectors in 1/nm, masses in m0.
C is hbar^2/(2 m0). Rough ZnO-like inputs are labelled as such.
The independent tests use matrix diagonalization, a plane-wave crystal,
and quadrature.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import expit

C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
KB = sc.k / sc.e


def close(a, b, rtol):
    return bool(np.isclose(a, b, rtol=rtol, atol=0))


def inverse_mass(hamiltonian, band, k0=0.0, step=0.005):
    """m0/m from a finite-difference second derivative of an eigenvalue."""
    e = [np.linalg.eigvalsh(hamiltonian(k0 + s))[band]
         for s in (-step, 0.0, step)]
    return (e[0] - 2 * e[1] + e[2]) / (2 * C * step**2)


def kp_matrix(kvec, gap, ep, crystal_field=0.0):
    """One s state and three p states; the z state may lie lower."""
    kvec = np.asarray(kvec)
    h = np.diag([gap, 0.0, 0.0, -crystal_field])
    h = h + C * np.dot(kvec, kvec) * np.eye(4)
    h[0, 1:] = h[1:, 0] = np.sqrt(ep * C) * kvec
    return h


def edge_mass(gap, ep):
    return 1 / (1 + ep / gap)


def band_energy(k, gap, ep):
    """Conduction energy measured from the band edge."""
    return C * k**2 + (np.sqrt(gap**2 + 4 * ep * C * k**2) - gap) / 2


def mass_at_k(k, gap, ep):
    return 1 / (1 + ep / np.sqrt(gap**2 + 4 * ep * C * k**2))


# Rough ZnO-like inputs; the first mass calibrates EP.
gap_ref, gap_low, mass_ref = 3.4, 0.8, 0.25
ep = gap_ref * (1 / mass_ref - 1)
mass_low = edge_mass(gap_low, ep)

# Mass, isotropy and finite-k dispersion against diagonalization.
direction = np.array([1.0, 2.0, -2.0]) / 3
for gap in (gap_ref, gap_low):
    numeric = inverse_mass(
        lambda k: kp_matrix(k * direction, gap, ep), 3)
    assert close(1 / numeric, edge_mass(gap, ep), 1e-4)
    for k in (0.3, 1.0):
        top = np.linalg.eigvalsh(kp_matrix(k * direction, gap, ep))[-1]
        assert close(top - gap, band_energy(k, gap, ep), 1e-9)
        d = 1e-4
        e_plus, e_minus = [np.linalg.eigvalsh(
            kp_matrix(q * direction, gap, ep))[-1] for q in (k + d, k - d)]
        slope = (e_plus - e_minus) / (2 * d)
        assert close(2 * C * k / slope, mass_at_k(k, gap, ep), 1e-6)

# Logarithmic sensitivity from masses obtained by diagonalization.
log_masses = [-np.log(inverse_mass(
    lambda k: kp_matrix(k * direction, gap_ref * f, ep), 3))
    for f in (0.99, 1.01)]
sensitivity = (log_masses[1] - log_masses[0]) / np.log(1.01 / 0.99)
assert close(sensitivity, 1 - mass_ref, 1e-3)

# The mass is unchanged only if EP falls in proportion to the gap.
threshold = gap_low / gap_ref
for factor, sign in ((0.9, 1), (1.1, -1)):
    trial = 1 / inverse_mass(lambda k: kp_matrix(
        k * direction, gap_low, ep * threshold * factor), 3)
    assert sign * (trial - mass_ref) > 0
trial = 1 / inverse_mass(lambda k: kp_matrix(
    k * direction, gap_low, ep * threshold), 3)
assert close(trial, mass_ref, 1e-4)

# Local-potential crystal: two bands meet at the zone edge.
edge = np.sqrt(ep / (4 * C))
harmonics = np.arange(-7, 7)


def crystal(k, potential):
    h = np.diag(C * (k + 2 * edge * harmonics)**2)
    off = potential * np.ones(len(harmonics) - 1)
    return h + np.diag(off, 1) + np.diag(off, -1)


def crystal_gap(potential):
    energies = np.linalg.eigvalsh(crystal(edge, potential))
    return energies[1] - energies[0]


crystal_data = {}
for gap in (gap_ref, gap_low):
    potential = brentq(lambda v: crystal_gap(v) - gap, 0.05, 4.0)
    energies, states = np.linalg.eigh(crystal(edge, potential))
    wavevectors = edge * (2 * harmonics + 1)
    elements = states.T @ (wavevectors * states[:, 1])
    strengths = 4 * C * elements**2
    others = np.arange(len(energies)) != 1
    terms = strengths[others] / (energies[1] - energies[others])
    numeric = inverse_mass(lambda k: crystal(k, potential), 1, edge)
    assert close(numeric, 1 + terms.sum(), 2e-4)
    assert close(1 / numeric, edge_mass(gap, strengths[0]), 0.03)
    assert close(strengths[0], ep, 0.05)
    crystal_data[gap] = (potential, 1 / numeric, strengths[0],
                         terms[1:].sum(), states)
assert crystal_data[gap_low][1] < crystal_data[gap_ref][1]

# Fixed orbital shift versus a scissors shift of the bands at every k.
potential, crystal_low, ep_low, remote_low, states = crystal_data[gap_low]
shift = gap_ref - gap_low
fixed_projector = states[:, 1:] @ states[:, 1:].T


def orbital_shift(k):
    return crystal(k, potential) + shift * fixed_projector


def scissors(k):
    h = crystal(k, potential)
    vectors = np.linalg.eigh(h)[1]
    return h + shift * vectors[:, 1:] @ vectors[:, 1:].T


orbital_mass = 1 / inverse_mass(orbital_shift, 1, edge)
scissors_mass = 1 / inverse_mass(scissors, 1, edge)
assert close(1 / orbital_mass, 1 + ep_low / gap_ref + remote_low, 2e-4)
assert close(scissors_mass, crystal_low, 1e-5)
velocity = []
for hamiltonian in (lambda k: crystal(k, potential), scissors):
    derivative = (hamiltonian(edge + 0.002)
                  - hamiltonian(edge - 0.002)) / 0.004
    velocity.append(states[:, 0] @ derivative @ states[:, 1])
velocity_ratio = velocity[1] / velocity[0]
assert close(velocity_ratio, gap_ref / gap_low, 1e-3)

# Occupied film: conductivity mass at constant scattering time.
density = 0.01  # electrons per nm^3
temperature = 300.0
scattering_time = 5e-15
kf = (3 * np.pi**2 * density)**(1 / 3)
k_grid = np.linspace(0, 4, 8001)


def conductivity_mass(gap, coupling, temp):
    energy = band_energy(k_grid, gap, coupling)
    slope = 2 * C * k_grid / mass_at_k(k_grid, gap, coupling)
    thermal = KB * temp

    def carriers(level):
        filling = expit((level - energy) / thermal)
        return trapezoid(k_grid**2 * filling, k_grid) / np.pi**2

    level = brentq(lambda x: carriers(x) - density, -1, 2)
    filling = expit((level - energy) / thermal)
    weight = filling * (1 - filling) / thermal
    integral = trapezoid(k_grid**2 * slope**2 * weight, k_grid)
    return 2 * C * density * 3 * np.pi**2 / integral


assert close(conductivity_mass(3400, 10200, temperature), 0.25, 1e-3)
film = {}
for gap in (gap_ref, gap_low):
    fermi_mass = mass_at_k(kf, gap, ep)
    assert close(conductivity_mass(gap, ep, 20), fermi_mass, 0.01)
    thermal_mass = conductivity_mass(gap, ep, temperature)
    mobility = sc.e * scattering_time / (thermal_mass * sc.m_e) * 1e4
    film[gap] = (band_energy(kf, gap, ep), fermi_mass,
                 thermal_mass, mobility)

# Remote-band background: recalibrate EP to the same reference mass.
remote_masses = []
for remote in (-1.0, 1.0):
    ep_remote = gap_ref * (1 / mass_ref - 1 - remote)
    remote_masses.append(1 / (1 + remote + ep_remote / gap_low))

# Illustrative p-d mixing at the low gap, with total s-p coupling fixed.
p_weight, depth = 0.7, 5.0


def hybrid_matrix(k):
    h = np.diag([gap_low, -(1 - p_weight) * depth, -p_weight * depth])
    h[1, 2] = h[2, 1] = depth * np.sqrt(p_weight * (1 - p_weight))
    h[0, 1] = h[1, 0] = np.sqrt(ep * C) * k
    return h + C * k**2 * np.eye(3)


hybrid_mass = 1 / (1 + ep * (p_weight / gap_low
                           + (1 - p_weight) / (gap_low + depth)))
assert close(1 / inverse_mass(hybrid_matrix, 2), hybrid_mass, 1e-4)

# Crystal-field anisotropy and a rough thermal gap shift.
field = 0.04
mass_x, mass_z = [1 / inverse_mass(lambda k: kp_matrix(
    k * np.eye(3)[axis], gap_ref, ep, field), 3) for axis in (0, 2)]
assert close(mass_z, edge_mass(gap_ref + field, ep), 1e-4)
anisotropy = 100 * (mass_z / mass_x - 1)
thermal_gap_shift = 0.1
thermal_change = 100 * (edge_mass(gap_ref - thermal_gap_shift, ep)
                        / mass_ref - 1)

# Weak-coupling polaron estimate, checked by second-order quadrature.
eps_high, eps_static, phonon = 3.7, 8.5, 0.072
ionic = 1 / eps_high - 1 / eps_static
rydberg = sc.value("Rydberg constant times hc in eV")
alpha = ionic * np.sqrt(rydberg * mass_ref / phonon)
polaron_mass = mass_ref * (1 + alpha / 6)
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
kinetic = C / mass_ref
q_scale = np.sqrt(phonon / kinetic)


def phonon_energy(reduced_k):
    k = reduced_k * q_scale

    def integrand(t):
        q = t * q_scale
        b = 2 * kinetic * k * q
        return 2 * np.arctanh(b / (phonon + kinetic * q**2)) / b

    integral = quad(integrand, 0, np.inf, epsabs=1e-11, epsrel=1e-11)[0]
    return -coulomb * phonon * ionic * q_scale * integral / (2 * np.pi)


small, larger = 0.001, 0.05
energy_small, energy_larger = phonon_energy(small), phonon_energy(larger)
assert close(-energy_small / phonon, alpha, 1e-5)
curvature_drop = (energy_small - energy_larger) / (
    phonon * (larger**2 - small**2))
assert close(curvature_drop, alpha / 6, 0.01)

print(f"Rough reference gap: {gap_ref:.1f} eV")
print(f"Rough semilocal gap: {gap_low:.1f} eV")
print(f"Rough reference band mass (input): {mass_ref:.2f} m0")
print(f"Calibrated EP: {ep:.2f} eV")
print(f"EP/gap, reference: {ep / gap_ref:.3f} (no unit)")
print(f"EP/gap, low gap: {ep / gap_low:.3f} (no unit)")
print(f"Low-gap mass at fixed EP: {mass_low:.4f} m0")
print(f"Low-gap/reference mass: {mass_low / mass_ref:.3f} (no unit)")
print(f"d ln m/d ln gap at reference: {sensitivity:.3f} (no unit)")
print(f"EP ratio for unchanged mass: {threshold:.3f} (no unit)")
print(f"1D crystal period: {np.pi / edge:.3f} nm")
for name, gap in (("reference", gap_ref), ("low gap", gap_low)):
    data = crystal_data[gap]
    print(f"1D crystal mass, {name}: {data[1]:.4f} m0")
    print(f"1D crystal EP, {name}: {data[2]:.2f} eV")
    print(f"1D remote term in m0/m, {name}: {data[3]:.4f} (no unit)")
print(f"Gap-opening shift: {shift:.1f} eV")
print(f"1D mass after fixed orbital shift: {orbital_mass:.4f} m0")
print(f"1D mass after scissors shift: {scissors_mass:.4f} m0")
print(f"Scissors velocity-element factor: {velocity_ratio:.3f} (no unit)")
print(f"Film electron density: {density * 1e21:.1e} cm^-3")
print(f"Film temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {KB * temperature:.4f} eV")
print(f"Chosen scattering time: {scattering_time * 1e15:.1f} fs")
print(f"Fermi wavevector: {kf:.3f} nm^-1")
for name, gap in (("reference", gap_ref), ("low gap", gap_low)):
    filling, fermi_mass, thermal_mass, mobility = film[gap]
    print(f"Zero-K filling energy, {name}: {filling:.4f} eV")
    print(f"Mass at Fermi wavevector, {name}: {fermi_mass:.4f} m0")
    print(f"300 K conductivity mass, {name}: {thermal_mass:.4f} m0")
    print(f"300 K mobility, {name}: {mobility:.1f} cm2/Vs")
mobility_ratio = film[gap_low][3] / film[gap_ref][3]
print(f"Low-gap/reference mobility: {mobility_ratio:.3f} (no unit)")
print(f"Low-gap mass, remote term -1: {remote_masses[0]:.4f} m0")
print(f"Low-gap mass, remote term +1: {remote_masses[1]:.4f} m0")
print(f"Chosen p weight at valence edge: {p_weight:.2f} (no unit)")
print(f"Chosen deeper-hybrid separation: {depth:.1f} eV")
print(f"Low-gap mass with p-d mixing: {hybrid_mass:.4f} m0")
print(f"Rough crystal-field splitting: {field:.2f} eV")
print(f"Crystal-field mass anisotropy: {anisotropy:.2f} %")
print(f"Rough thermal gap reduction: {thermal_gap_shift:.1f} eV")
print(f"Mass change from that reduction: {thermal_change:.2f} %")
print(f"Rough high-frequency permittivity: {eps_high:.1f} (relative)")
print(f"Rough static permittivity: {eps_static:.1f} (relative)")
print(f"Rough optical phonon energy: {phonon:.3f} eV")
print(f"Polaron coupling alpha: {alpha:.3f} (no unit)")
print(f"Unscreened weak-coupling polaron mass: {polaron_mass:.4f} m0")
print("every check passed")
```

Output:

```
Rough reference gap: 3.4 eV
Rough semilocal gap: 0.8 eV
Rough reference band mass (input): 0.25 m0
Calibrated EP: 10.20 eV
EP/gap, reference: 3.000 (no unit)
EP/gap, low gap: 12.750 (no unit)
Low-gap mass at fixed EP: 0.0727 m0
Low-gap/reference mass: 0.291 (no unit)
d ln m/d ln gap at reference: 0.750 (no unit)
EP ratio for unchanged mass: 0.235 (no unit)
1D crystal period: 0.384 nm
1D crystal mass, reference: 0.2461 m0
1D crystal EP, reference: 10.49 eV
1D remote term in m0/m, reference: -0.0205 (no unit)
1D crystal mass, low gap: 0.0726 m0
1D crystal EP, low gap: 10.22 eV
1D remote term in m0/m, low gap: -0.0008 (no unit)
Gap-opening shift: 2.6 eV
1D mass after fixed orbital shift: 0.2498 m0
1D mass after scissors shift: 0.0726 m0
Scissors velocity-element factor: 4.250 (no unit)
Film electron density: 1.0e+19 cm^-3
Film temperature: 300 K
Thermal energy kT: 0.0259 eV
Chosen scattering time: 5.0 fs
Fermi wavevector: 0.667 nm^-1
Zero-K filling energy, reference: 0.0670 eV
Mass at Fermi wavevector, reference: 0.2555 m0
300 K conductivity mass, reference: 0.2580 m0
300 K mobility, reference: 34.1 cm2/Vs
Zero-K filling energy, low gap: 0.1937 eV
Mass at Fermi wavevector, low gap: 0.1016 m0
300 K conductivity mass, low gap: 0.1032 m0
300 K mobility, low gap: 85.2 cm2/Vs
Low-gap/reference mobility: 2.500 (no unit)
Low-gap mass, remote term -1: 0.0588 m0
Low-gap mass, remote term +1: 0.0952 m0
Chosen p weight at valence edge: 0.70 (no unit)
Chosen deeper-hybrid separation: 5.0 eV
Low-gap mass with p-d mixing: 0.0957 m0
Rough crystal-field splitting: 0.04 eV
Crystal-field mass anisotropy: 0.88 %
Rough thermal gap reduction: 0.1 eV
Mass change from that reduction: -2.22 %
Rough high-frequency permittivity: 3.7 (relative)
Rough static permittivity: 8.5 (relative)
Rough optical phonon energy: 0.072 eV
Polaron coupling alpha: 1.049 (no unit)
Unscreened weak-coupling polaron mass: 0.2937 m0
every check passed
```
